# The Jahn-Teller selection rule for $O_h$, $T_d$ and linear molecules, part 1

(Sections cited here and not found follow in the later parts.)

One d electron in a model octahedron, with spin-orbit coupling, has a fourfold level at 0.77270 eV and a twofold level at 0.85000 eV. Both are built almost entirely from the same three $t_{2g}$ orbitals. When the octahedron is stretched along a fourfold axis, the fourfold level splits into two pairs whose energies move with slopes $\pm 0.2907$ eV/Å, while the twofold level has slope 0.0000 eV/Å and stays twofold. Parity does not tell the two levels apart, since both are gerade, and the distortion certainly acts on the orbitals they share, whose own slopes are $-0.2887$, $-0.2887$ and $+0.5774$ eV/Å. The difference lies in the product $\Gamma\otimes\Gamma$: for the doublet it is $A_{1g}+T_{1g}$ and contains no $E_g$, while for the quartet it contains $E_g$ once. Time reversal restricts the linear coupling further, to one half of that product: the symmetric half when $\Theta^2=+1$ and the antisymmetric half when $\Theta^2=-1$. This leaves the $E_g$ of the quartet in the allowed half and removes the $T_{1g}$ of the doublet, which therefore does not split in first order. That it stays degenerate under any distortion, to all orders, is Kramers' theorem, shown in A.7.

## A.1 Statement and assumptions

$H(Q)$ is the electronic Hamiltonian at clamped nuclei, nuclear repulsion included, with no magnetic field. $Q_a$ are real displacements from a reference geometry of point group $G$, either $O_h$ or $T_d$, normalised so that $\sum_a Q_a^2$ is the sum of squared Cartesian displacements. $H$ is smooth in $Q$:

$$H(Q)=H_0+\sum_a Q_aV_a+O(Q^2),\qquad V_a=\left.\frac{\partial H}{\partial Q_a}\right|_{0}.$$

The level under study has energy $E_0$, degeneracy $d$ and orthonormal states $\psi_1,\dots,\psi_d$. It is separated from other levels by a finite gap, and it carries one irreducible representation $\Gamma$, so accidental degeneracy is excluded. Time reversal $\Theta$ has $\Theta^2=\varepsilon$. With spin-orbit coupling, $\varepsilon=+1$ for an even number of electrons, where $\Gamma$ is an ordinary representation of $G$, and $\varepsilon=-1$ for an odd number, where $\Gamma$ is a spinor representation of the double group. Without spin-orbit coupling the spin is a spectator, the spatial problem has complex conjugation as its time reversal, and $\varepsilon=+1$ for any electron number.

The theorem: for every such level with $d>1$, except $d=2$ with $\varepsilon=-1$, the molecule has a vibration that is not totally symmetric and whose linear coupling within the level is allowed by symmetry; if that coupling constant is not zero, the symmetric geometry is not a minimum of the lowest of the energy surfaces that meet in the level. Two qualifications belong to the statement. Symmetry allows the constant and does not fix its size, and A.9 contains a case where an allowed constant is zero. The exceptions, Kramers doublets and linear molecules, are exempt from the first-order instability only. The theorem is about the clamped-nuclei surface; the full Hamiltonian of electrons and nuclei keeps its symmetry.

## A.2 The coupling matrices and the fall in energy

Degenerate perturbation theory gives the energies to first order as $E_0$ plus the eigenvalues of

$$W(Q)=\sum_a Q_aW_a,\qquad (W_a)_{ij}=\langle\psi_i|V_a|\psi_j\rangle .$$

Let $T(g)$ be the unitary action of $g\in G$ on the electrons, and let $g$ act on displacements by the real orthogonal matrix $M(g)$, $(gQ)_b=\sum_a M_{ba}Q_a$. Moving the electrons by $g$ turns the Hamiltonian of one nuclear frame into that of the moved frame, $T(g)H(Q)T(g)^{-1}=H(gQ)$. The terms linear in $Q_a$ give

$$T V_a T^{-1}=\sum_b V_bM_{ba}.$$

With $T\psi_j=\sum_k\psi_kD_{kj}(g)$ and $D$ unitary, $T^{-1}\psi_j=\sum_l\psi_l(D^\dagger)_{lj}$ and $\langle\psi_i|T=\langle T^{-1}\psi_i|=\sum_kD_{ik}\langle\psi_k|$. The matrix elements of the last equation are therefore

$$D(g)\,W_a\,D(g)^\dagger=\sum_bW_bM_{ba}(g). \tag{1}$$

Take the $Q_a$ to span one irreducible set of vibrations $\Gamma_v$. Equation (1) says that the linear map $Q\mapsto W(Q)$ commutes with the group, $DW(Q)D^\dagger=W(gQ)$. Its kernel is then an invariant subspace of an irreducible space, so it is everything or nothing. Either $W_a=0$ for all $a$, or the $W_a$ span a copy of $\Gamma_v$ inside the space of admissible matrices, on which $g$ acts by $W\mapsto DWD^\dagger$. Conversely, every copy of $\Gamma_v$ in that space supplies a set of matrices obeying (1), with one free constant per copy. The selection rule is thus a question about the symmetry content of the admissible matrices.

For a totally symmetric mode (1) reads $DWD^\dagger=W$, and Schur's lemma gives $W\propto 1$. Such a mode shifts the level without splitting it, and its slope vanishes once the reference geometry is optimised within the symmetric geometries. For any other irreducible mode, take the trace of (1), which gives $\operatorname{tr}W_a=\sum_b\operatorname{tr}W_b\,M_{ba}(g)$, and average over the group. The average of $M(g)$ is the projector on invariant vectors, and a non-trivial irreducible space has none, so

$$\operatorname{tr}W_a=0 .$$

A Hermitian matrix that is traceless and not zero has real eigenvalues that sum to zero and are not all zero, so the lowest, $\lambda_{\min}$, is negative. Along $Q=tq$ with $t>0$ the lowest surface is $E_0-|\lambda_{\min}(q)|\,t+O(t^2)$. For small enough $t$ the linear term outweighs any restoring term $\tfrac12Kt^2$, so the symmetric point is not a minimum.

## A.3 Time reversal and the two squares

$\Theta$ is antiunitary: $\Theta(c\phi)=c^*\Theta\phi$ and $\langle\Theta\phi|\Theta\chi\rangle=\langle\chi|\phi\rangle$. For each electron it is $i\sigma_yK$, with $K$ complex conjugation in position space. Since $\sigma_y^*=-\sigma_y$, the matrix $i\sigma_y$ is real and $(i\sigma_yK)^2=(i\sigma_y)^2=-1$, which gives $\varepsilon=(-1)^N$ for $N$ electrons. $\Theta$ commutes with $T(g)$. The spatial part of $T(g)$ is a real operation. The spin part is $u=w-i\,\mathbf x\cdot\boldsymbol\sigma$ with real $w,\mathbf x$; from $\sigma_y\sigma_k^*\sigma_y=-\sigma_k$ for $k=x,y,z$ it follows that $\sigma_yu^*\sigma_y=w+i\,\mathbf x\cdot(-\boldsymbol\sigma)=u$. Without a magnetic field $\Theta$ commutes with $H(Q)$ at every real $Q$, hence with $H_0$ and with each $V_a$.

Define $B_{ij}=\langle\Theta\psi_i|V|\psi_j\rangle$ for a Hermitian $V$ with $\Theta V=\eta V\Theta$, where $\eta=+1$ is time-even and $\eta=-1$ time-odd. Then

$$B_{ij}=\langle\Theta\psi_i|V\psi_j\rangle=\langle\Theta V\psi_j|\Theta^2\psi_i\rangle=\varepsilon\eta\,\langle V\Theta\psi_j|\psi_i\rangle=\varepsilon\eta\,\langle\Theta\psi_j|V\psi_i\rangle=\varepsilon\eta\,B_{ji}. \tag{2}$$

The second equality is antiunitarity, read as $\langle\chi|\phi\rangle=\langle\Theta\phi|\Theta\chi\rangle$ with $\chi=\Theta\psi_i$, $\phi=V\psi_j$. The third uses $\Theta^2=\varepsilon$ and $\Theta V=\eta V\Theta$. The fourth uses $V=V^\dagger$. For the vibronic operators $\eta=+1$: $B$ is symmetric when $\varepsilon=+1$ and antisymmetric when $\varepsilon=-1$.

For computation the same facts are needed as matrices. $\Theta$ maps the level into itself, $\Theta\psi_j=\sum_k\psi_kU_{kj}$ with $U$ unitary, and acts on a coefficient vector as $c\mapsto Uc^*$. Then

$$UU^*=\varepsilon,\qquad UD^*U^\dagger=D,\qquad UW^*U^\dagger=\eta W,\qquad B=U^\dagger W,$$

which express $\Theta^2=\varepsilon$, $\Theta T=T\Theta$, $\Theta V=\eta V\Theta$ and the definition of $B$. Under the group, $B\mapsto U^\dagger DWD^\dagger=D^*U^\dagger WD^\dagger=D^*B\,(D^*)^{\mathsf T}$, using $U^\dagger D=D^*U^\dagger$. So $B$ transforms as a second-rank tensor over $D^*$. Because $D^*=U^\dagger DU$ is equivalent to $D$, the character $\chi$ of $\Gamma$ is real and $B$ lives in $\Gamma\otimes\Gamma$. The map $B\mapsto D^*BD^{*\mathsf T}$ preserves symmetry and antisymmetry, so the product splits into the symmetric square $[\Gamma^2]$ and the antisymmetric square $\{\Gamma^2\}$.

The admissible matrices form a real space, the time-even Hermitian $W$, whereas the square is a complex space of tensors $B$, and the two must be shown to have the same character. For an arbitrary complex $W=UB$, the condition $B^{\mathsf T}=\varepsilon B$ reads $W^{\mathsf T}U^*=\varepsilon U^\dagger W$. Since $U^*=\varepsilon U^\dagger$, this is $UW^{\mathsf T}U^\dagger=W$. The adjoint of this equation is $UW^*U^\dagger=W^\dagger$, which is the same condition for $W^\dagger$, because $(W^\dagger)^{\mathsf T}=W^*$. Hence $H_1=(W+W^\dagger)/2$ and $H_2=(W-W^\dagger)/2i$ both satisfy it, and for a Hermitian matrix $H^{\mathsf T}=H^*$ turns it into $UH^*U^\dagger=H$. Every element of the square is $H_1+iH_2$ with time-even Hermitian $H_1,H_2$, so a real basis of the admissible space is a complex basis of the square, and the characters agree.

The character follows from a basis in which the unitary matrix $D^*(g)$ is diagonal with eigenvalues $\lambda_i$. The tensor with entries at $(i,j)$ and $(j,i)$ is multiplied by $\lambda_i\lambda_j$. The symmetric tensors are labelled by $i\le j$ and the antisymmetric ones by $i<j$. With $\chi(g)^2=\sum_i\lambda_i^2+2\sum_{i<j}\lambda_i\lambda_j$ and $\chi(g^2)=\sum_i\lambda_i^2$,

$$\chi_{\rm even}(g)=\tfrac12\left[\chi(g)^2+\varepsilon\,\chi(g^2)\right],\qquad \chi_{\rm odd}(g)=\tfrac12\left[\chi(g)^2-\varepsilon\,\chi(g^2)\right]. \tag{3}$$

A vibration $\Gamma_v$ can couple linearly only if it occurs in $\chi_{\rm even}$. A magnetic field couples through $\chi_{\rm odd}$.

## A.4 The indicator, and the two ways to have nothing left

Write $\langle\cdot\rangle$ for the group average. The number of times $A_1$ occurs in the even and odd parts is $n_{\rm even}=\tfrac12[\langle\chi^2\rangle+\varepsilon\langle\chi(g^2)\rangle]$ and $n_{\rm odd}=\tfrac12[\langle\chi^2\rangle-\varepsilon\langle\chi(g^2)\rangle]$. For an irreducible real character $\langle\chi^2\rangle=1$, so $n_{\rm even}+n_{\rm odd}=1$. The unit matrix is Hermitian, time-even and invariant, so $n_{\rm even}=1$, $n_{\rm odd}=0$, and the Frobenius-Schur indicator $\langle\chi(g^2)\rangle$ equals $\varepsilon$. The part of the even square that is not totally symmetric therefore has dimension

$$\tfrac12d(d+\varepsilon)-1 .$$

For $\varepsilon=+1$ this is $(d-1)(d+2)/2$, zero only at $d=1$. For $\varepsilon=-1$ it is $(d-2)(d+1)/2$, zero only at $d=2$. These are the nondegenerate level and the Kramers doublet. In every other case there are admissible traceless matrices, and what remains is to see whether the molecule has vibrations of their symmetry.

The assumption that a level is one irreducible representation needs the assurance that time reversal does not tie two copies together. Suppose $\Gamma$ has a matrix $U_0$ with $U_0D^*U_0^\dagger=D$ and $U_0U_0^*=\varepsilon$; A.5 gives one for every representation of both groups. All states of type $\Gamma$ form a space $\Gamma\otimes\mathbb C^m$, on which $H_0=1\otimes h$ by Schur's lemma. The operator $\Theta\,(U_0K\otimes K)^{-1}$ is linear and commutes with the group, so it equals $1\otimes A$, and $\Theta=U_0K\otimes\theta$ with $\theta=AK$. Squaring, $\varepsilon=\varepsilon\,\theta^2$, so $\theta^2=+1$. If $\phi$ is an eigenvector of $h$, so is $\theta\phi$, and one of $\phi+\theta\phi$ and $i(\phi-\theta\phi)$ is a non-zero eigenvector left fixed by $\theta$. That eigenvector gives a single copy of $\Gamma$ closed under $\Theta$, with no partner required. The groups $T$ and $T_h$ have pairs of complex representations with indicator 0, which time reversal does join; they need the pair treated as one level and lie outside this appendix.

## A.5 Groups, representations and squares

$O_h$ is the set of 48 signed permutation matrices $R$. $T_d$ is the subset of 24 whose three signs multiply to $+1$; these permute the four points $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$, $(-1,-1,1)$. Inversion does not act on spin, so the spin matrix of $R$ is that of the proper rotation $P=(\det R)R$: for angle $\alpha$ about $\hat{\mathbf n}$, $u=\cos(\alpha/2)-i\sin(\alpha/2)\,\hat{\mathbf n}\cdot\boldsymbol\sigma$. The double group consists of the pairs $(R,u)$ and $(R,-u)$, of order 96 for $O_h$ and 48 for $T_d$.

With $s(R)$ the sign of the underlying permutation, the representations are $A_1=1$, $A_2=s$, $T_1=P$, $T_2=sP$, $E$ equal to the action $S\mapsto RSR^{\mathsf T}$ on diagonal traceless matrices, and the spinor representations $E_{1/2}=u$, $E_{5/2}=su$, $G_{3/2}=E\otimes u$. In $O_h$ these are the gerade ones and multiplication by $\det R$ gives the ungerade ones. In $T_d$, $\det R=s$ because the signs multiply to $+1$, so $T_2=R$ is the vector representation. The map $R\mapsto P$ takes $T_d$ onto the rotation group $O$, with $S_4\to C_4$ and $\sigma_d\to C_2'$, and every matrix above depends on $R$ only through $P$, so one table serves both groups. The time-reversal matrix is $U=1$ for the real representations, $i\sigma_y$ for $E_{1/2}$ and $E_{5/2}$, and $1\otimes i\sigma_y$ for $G_{3/2}$. The program tests that the matrices multiply as the group does, that the characters are orthonormal, and that $\sum d^2$ is 96 over 16 representations and 48 over 8, which makes the lists complete.

The characters follow from the construction: $\chi_{T_1}=1+2\cos\alpha$; $\chi_E$ is the number of coordinate axes left in place minus one, because diagonal matrices are permuted like the axes and the trace part is removed; $\chi_{E_{1/2}}=2\cos(\alpha/2)$.

| | $E$ | $8C_3$ | $3C_2$ | $6C_4$ | $6C_2'$ |
|---|---|---|---|---|---|
| $A_2$ | 1 | 1 | 1 | −1 | −1 |
| $E$ | 2 | −1 | 2 | 0 | 0 |
| $T_1$ | 3 | 0 | −1 | 1 | −1 |
| $T_2$ | 3 | 0 | −1 | −1 | 1 |
| $E_{1/2}$ | 2 | 1 | 0 | $\sqrt2$ | 0 |
| $E_{5/2}$ | 2 | 1 | 0 | $-\sqrt2$ | 0 |
| $G_{3/2}$ | 4 | −1 | 0 | 0 | 0 |

Spinor characters change sign with the choice of $u$, but $\chi(g)^2$ and $\chi(g^2)=\operatorname{tr}D(g)^2$ do not, so both squares are ordinary representations and can be averaged over the 24 rotations. For ordinary representations $C_3^2$ is in the class of $C_3$, $C_4^2=C_2$, and $C_2^2=C_2'^2=E$. For spinors the angle is simply doubled, $\operatorname{tr}u^2=2\cos\alpha$, which is $2,-1,-2,0,-2$: the square of a twofold rotation is $-1$ and not the identity. For $G_{3/2}$ this row is multiplied by the row $2,-1,2,2,2$ of $E$. An implementation that forms $\operatorname{tr}(D\cdot D)$ from matrices gets these signs without a class lookup.

| | $\chi(g)^2$ | $\chi(g^2)$ | $\chi_{\rm even}$ |
|---|---|---|---|
| $E$ | 4 1 4 0 0 | 2 −1 2 2 2 | 3 0 3 1 1 |
| $T_1,T_2$ | 9 0 1 1 1 | 3 0 3 −1 3 | 6 0 2 0 2 |
| $E_{1/2},E_{5/2}$ | 4 1 0 2 0 | 2 −1 −2 0 −2 | 1 1 1 1 1 |
| $G_{3/2}$ | 16 1 0 0 0 | 4 1 −4 0 −4 | 6 0 2 0 2 |

With class sizes $1,8,3,6,6$ the indicators are $(2-8+6+12+12)/24=+1$ for $E$, $(3+0+9-6+18)/24=+1$ for $T_{1,2}$, $(2-8-6+0-12)/24=-1$ for the doublets and $(4+8-12+0-24)/24=-1$ for $G_{3/2}$, equal to $\varepsilon$ in each case.

Multiplicities are $n_\gamma=\langle\chi_\gamma\chi_{\rm even}\rangle$. For the row $3,0,3,1,1$: $n_{A_1}=(3+9+6+6)/24=1$ and $n_E=(6+18)/24=1$, which exhausts the dimension 3. For the row $6,0,2,0,2$: $n_{A_1}=(6+6+12)/24=1$, $n_E=(12+12)/24=1$, $n_{T_2}=(18-6+12)/24=1$, which exhausts the dimension 6. The row of ones is $A_1$. Thus

$$[E^2]=A_1+E,\qquad [T_1^2]=[T_2^2]=\{G_{3/2}^2\}=A_1+E+T_2,\qquad \{E_{1/2}^2\}=\{E_{5/2}^2\}=A_1. \tag{4}$$

The odd parts, from the second formula in (3), have rows $1,1,1,-1,-1$ for $E$, which is $A_2$; $3,0,-1,1,-1$ for $T_{1,2}$ and for both doublets, which is $T_1$; and $10,1,-2,0,-2$ for $G_{3/2}$, where $n_{A_2}=(10+8-6+12)/24=1$, $n_{T_1}=(30+6+12)/24=2$ and $n_{T_2}=(30+6-12)/24=1$. In $O_h$ inversion is $D=\pm1$, so $DWD^\dagger=W$ and all squares are gerade for gerade and ungerade levels alike.

The sign $\varepsilon$ changes the answer. The symmetric square of $G_{3/2}$ contains $T_2$ but no $E$, so the wrong square would forbid the tetragonal splitting of $\pm0.2907$ eV/Å. The program reaches (3) and (4) without using (2): it takes an orthonormal basis of the $d^2$ Hermitian matrices, builds the real matrices of $W\mapsto UW^*U^\dagger$ and of $W\mapsto DWD^\dagger$ in that basis, and takes the trace of the second on the $\pm1$ eigenspaces of the first.

A vibration can couple linearly within a level only if its species occurs in the time-even square, and (4) lists these squares for every degenerate level of $O_h$ and $T_d$. It remains to show that the molecules have the required vibrations, to treat Kramers doublets and linear molecules, and to compute coupling constants in a model.
